# Layer order and the WKB exponent of a two-insulator contact: test program

```python
"""
Result under test: the WKB exponent S = 2*integral(kappa dx) of a two-insulator
stack does not depend on layer order when the bands are flat. With a total
electron-energy drop v across the stack,
    S_AB - S_BA = (2/qD) [H(v_A) + H(v_B) - H(v)],
    H(w) = integral_0^w (eps_A kappa_A - eps_B kappa_B) dw',
which is generally nonzero.
Symbols: phi = flat-band barrier above the electron energy (eV), mass = tunnelling
mass / electron mass, eps = relative permittivity, d = thickness (nm), gap = band
gap (eV, used only for two-band dispersion), v_A and v_B = drops in the layers,
qD = v / (d_A/eps_A + d_B/eps_B), in eV/nm with relative permittivities.
Order AB means that the electron meets A first.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma

Layer = namedtuple("Layer", "phi mass eps d gap")
# wave number in 1/nm of a free electron with 1 eV kinetic energy
K1 = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def parabolic(layer, barrier):
    return K1 * np.sqrt(layer.mass * np.maximum(barrier, 0))


def two_band(layer, barrier):
    u = np.maximum(barrier, 0)
    return K1 * np.sqrt(layer.mass * u * np.maximum(1 - u / layer.gap, 0))


def layer_drops(first, second, v):
    qD = v / (first.d / first.eps + second.d / second.eps)
    return qD * first.d / first.eps, qD * second.d / second.eps


def image_lowering(z, length, eps_optical):
    """Image energy between two metal plates, z = position / length."""
    series = -(digamma(z) + digamma(1 - z) + 2 * np.euler_gamma) / 4
    return COULOMB / (eps_optical * length) * series


def path_exponent(first, second, v, energy=0.0, shift=0.0,
                  kappa=parabolic, eps_image=None, n=20000):
    """Definition: midpoint integration of 2*kappa along the real path."""
    junction = layer_drops(first, second, v)[0] + shift
    length = first.d + second.d
    frac = (np.arange(n) + 0.5) / n
    total = 0.0
    for layer, start, w0, w1 in ((first, 0.0, 0.0, junction),
                                 (second, first.d, junction, v)):
        barrier = layer.phi - energy - (w0 + (w1 - w0) * frac)
        if eps_image is not None:
            z = (start + frac * layer.d) / length
            barrier = barrier - image_lowering(z, length, eps_image)
        total += 2 * layer.d * np.mean(kappa(layer, barrier))
    return total


def G(layer, w):
    """Integral of eps*kappa over the accumulated drop, parabolic band."""
    return (2 / 3) * layer.eps * K1 * np.sqrt(layer.mass) * (
        layer.phi**1.5 - max(layer.phi - w, 0)**1.5)


def closed_exponent(first, second, v):
    v1 = layer_drops(first, second, v)[0]
    qD = v / (first.d / first.eps + second.d / second.eps)
    return 2 / qD * (G(first, v1) + G(second, v) - G(second, v1))


def closed_difference(a, b, v):
    va, vb = layer_drops(a, b, v)
    qD = v / (a.d / a.eps + b.d / b.eps)
    H = lambda w: G(a, w) - G(b, w)
    return 2 / qD * (H(va) + H(vb) - H(v))


def linear_difference(a, b, v):
    # m/(hbar^2 kappa) equals kappa/(2 phi) for a parabolic band
    slope = [x.eps * parabolic(x, x.phi) / x.phi for x in (a, b)]
    return v * a.d * b.d / (b.eps * a.d + a.eps * b.d) * (slope[0] - slope[1])


def path_difference(a, b, v, **kw):
    return path_exponent(a, b, v, **kw) - path_exponent(b, a, v, **kw)


def lead_velocities(v, e_in, e_out, m_out):
    return K1 * np.sqrt(e_in), K1 * np.sqrt((e_out + v) / m_out)


def exact_log_T(first, second, v, e_in, e_out, m_out, n=400):
    """Transfer matrix for psi and psi'/mass, carried from collector to emitter."""
    vin, vout = lead_velocities(v, e_in, e_out, m_out)
    v1 = layer_drops(first, second, v)[0]
    psi, flux = 1.0 + 0j, 1j * vout
    for layer, w0, w1 in ((second, v1, v), (first, 0.0, v1)):
        h = layer.d / n
        for j in reversed(range(n)):
            k = parabolic(layer, layer.phi - w0 - (w1 - w0) * (j + 0.5) / n)
            c, s, u = np.cosh(k * h), np.sinh(k * h), k / layer.mass
            psi, flux = c * psi - s / u * flux, -u * s * psi + c * flux
    incoming = (psi + flux / (1j * vin)) / 2
    return np.log(vout / vin / abs(incoming)**2)


def wkb_log_T(first, second, v, e_in, e_out, m_out):
    """WKB exponent with the matching factors of the three abrupt interfaces."""
    vin, vout = lead_velocities(v, e_in, e_out, m_out)
    v1 = layer_drops(first, second, v)[0]
    u = lambda x, w: parabolic(x, x.phi - w) / x.mass
    a0, a1, b0, b1 = u(first, 0), u(first, v1), u(second, v1), u(second, v)
    factor = (4 * vin * a0 / (vin**2 + a0**2) * 4 * a1 * b0 / (a1 + b0)**2
              * 4 * vout * b1 / (vout**2 + b1**2))
    return np.log(factor) - path_exponent(first, second, v)


def current(first, second, v, kT):
    """Energy-integrated current (arbitrary unit), metal collector, T = exp(-S)."""
    E = np.linspace(-1.5, 1.5, 601)
    if kT == 0:
        supply = np.clip(-E, 0, v)
    else:
        supply = kT * (np.logaddexp(0, -E / kT) - np.logaddexp(0, -(E + v) / kT))
    S = np.array([path_exponent(first, second, v, energy=e, n=2000) for e in E])
    return np.sum(supply * np.exp(-S)) * (E[1] - E[0])


# ---------------- worked example: rough, round parameters ----------------
A = Layer(3.0, 0.5, 4.0, 0.8, 9.0)
B = Layer(1.5, 0.2, 20.0, 2.0, 6.0)
v, temperature = 0.6, 300.0
kT = const.k * temperature / const.e
vA, vB = layer_drops(A, B, v)

# flat bands: path integral in both orders against the sum of kappa*d
flat_parts = [2 * parabolic(x, x.phi) * x.d for x in (A, B)]
flat_AB, flat_BA = path_exponent(A, B, 0.0), path_exponent(B, A, 0.0)
assert abs(flat_AB - sum(flat_parts)) < 1e-9 and abs(flat_AB - flat_BA) < 1e-9

# discretized Poisson equation: junction potential with and without sheet charge
sheet_cm2 = 1e12
sheet = const.e * sheet_cm2 * 1e4 / const.epsilon_0 * 1e-9       # V/nm
charge_shift = sheet / (A.eps / A.d + B.eps / B.d)               # V


def poisson_junction(first, second, drop, charge, h=0.1):
    n1, n2 = round(first.d / h), round(second.d / h)
    cell = np.array([first.eps] * n1 + [second.eps] * n2) / h
    M = np.diag(cell[:-1] + cell[1:])
    M -= np.diag(cell[1:-1], 1) + np.diag(cell[1:-1], -1)
    rhs = np.zeros(n1 + n2 - 1)
    rhs[-1] += cell[-1] * drop
    rhs[n1 - 1] += charge
    return np.linalg.solve(M, rhs)[n1 - 1]


for first, second in ((A, B), (B, A)):
    for charge, shift in ((0.0, 0.0), (sheet, charge_shift)):
        expected = layer_drops(first, second, v)[0] + shift
        assert abs(poisson_junction(first, second, v, charge) - expected) < 1e-9

# closed forms against path integrals, including barriers pulled below the energy
for bias in (0.1, 0.3, 0.6, 1.2, 2.0, 3.0):
    for first, second in ((A, B), (B, A)):
        assert abs(path_exponent(first, second, bias)
                   - closed_exponent(first, second, bias)) < 1e-4
    assert abs(path_difference(A, B, bias) - closed_difference(A, B, bias)) < 1e-4
small = 0.002
assert abs(path_difference(A, B, small) / linear_difference(A, B, small) - 1) < 0.01

# the difference identity holds for another dispersion as well
h2 = lambda w: A.eps * two_band(A, A.phi - w) - B.eps * two_band(B, B.phi - w)
H2 = lambda w: quad(h2, 0, w)[0]
identity2 = 2 * (A.d / A.eps + B.d / B.eps) / v * (H2(vA) + H2(vB) - H2(v))
dS_two_band = path_difference(A, B, v, kappa=two_band)
assert abs(identity2 - dS_two_band) < 1e-6

# different layers with equal phi and equal eps^2*mass: the parabolic WKB exponent
# has no order effect (prefactors and two-band dispersion can still give one)
P, Q = Layer(2.0, 0.64, 4.0, 0.7, 9.0), Layer(2.0, 0.16, 8.0, 1.9, 9.0)
for bias in (0.3, 1.0, 1.8):
    assert abs(path_difference(P, Q, bias)) < 1e-6
# changing only one permittivity restores the order effect
assert abs(path_difference(P, Q._replace(eps=12.0), 1.0)) > 0.01

# isolated bias at which the order difference of the parabolic WKB exponent changes
# sign; the full transmission need not be independent of order there
X, Y = Layer(3.0, 0.4, 8.0, 1.0, 9.0), Layer(1.5, 0.4, 5.0, 1.0, 9.0)
crossing = brentq(lambda b: closed_difference(X, Y, b), 0.1, 1.5)
dS_below, dS_above = path_difference(X, Y, crossing / 2), path_difference(X, Y, 1.4)
assert abs(path_difference(X, Y, crossing)) < 1e-6
assert dS_below > 1e-3 and dS_above < -1e-3

# exact transmission: metal collector, then silicon-like collector
metal, silicon = (5.0, 5.0, 1.0), (5.0, 0.1, 0.9)
log_ratio = {}
for name, leads in (("metal", metal), ("silicon", silicon)):
    for bias in (0.0, v):
        exact = [exact_log_T(f, s, bias, *leads) for f, s in ((A, B), (B, A))]
        approx = [wkb_log_T(f, s, bias, *leads) for f, s in ((A, B), (B, A))]
        # remaining error: finite slope of kappa and multiple reflections
        assert max(abs(np.subtract(exact, approx))) < 0.05
        log_ratio[name, bias] = exact[0] - exact[1]
assert abs(log_ratio["metal", 0.0]) < 1e-8

# image-force function against its explicit series
n_img, z0 = np.arange(1, 100001), 0.3
explicit = 1 / (4 * z0) + 0.5 * np.sum(n_img / (n_img**2 - z0**2) - 1 / n_img)
assert abs(image_lowering(z0, 1.0, 1.0) / COULOMB - explicit) < 1e-8

S_AB, S_BA = path_exponent(A, B, v), path_exponent(B, A, v)
dS = S_AB - S_BA
eps_image = 3.0
image_AB = path_exponent(A, B, v, eps_image=eps_image)
image_BA = path_exponent(B, A, v, eps_image=eps_image)
dS_charge = path_difference(A, B, v, shift=charge_shift)
J = {(o, t): current(*pair, v, t) for o, pair in (("AB", (A, B)), ("BA", (B, A)))
     for t in (0.0, kT)}
# the sign of the order effect survives each sized correction
assert max(dS, image_AB - image_BA, dS_two_band, dS_charge) < 0
assert min(log_ratio["metal", v], log_ratio["silicon", v]) > 0
assert J["AB", kT] > J["BA", kT] and J["AB", 0.0] > J["BA", 0.0]

for name, x in (("A", A), ("B", B)):
    print(f"{name}: barrier {x.phi} eV, mass {x.mass} m_e, rel. permittivity {x.eps}, d {x.d} nm")
    print(f"{name}: flat-band kappa = {parabolic(x, x.phi):.4f} 1/nm")
    print(f"{name}: eps*sqrt(mass/phi) = {x.eps*np.sqrt(x.mass/x.phi):.4f} eV^-1/2")
print(f"Flat-band parts 2*kappa*d: A {flat_parts[0]:.4f}, B {flat_parts[1]:.4f}")
print(f"Flat-band exponent: AB {flat_AB:.4f}, BA {flat_BA:.4f}")
print(f"Total drop = {v} eV; in A {vA:.4f} eV, in B {vB:.4f} eV")
for name, x, drop, limit in (("A", A, vA, 10.0), ("B", B, vB, 4.0)):
    print(f"Field in {name} = {10*drop/x.d:.3f} MV/cm; rough breakdown input {limit} MV/cm")
print(f"Barrier of B at its entrance: AB {B.phi-vA:.3f} eV, BA {B.phi:.3f} eV")
print(f"Barrier of A at its entrance: AB {A.phi:.3f} eV, BA {A.phi-vB:.3f} eV")
print("Drop (eV), S_AB, S_BA, difference, small-bias estimate:")
for bias in (0.1, 0.3, 0.6):
    print(f"  {bias:.1f}  {path_exponent(A, B, bias):.4f}  {path_exponent(B, A, bias):.4f}"
          f"  {path_difference(A, B, bias):.4f}  {linear_difference(A, B, bias):.4f}")
print(f"exp(-S) at {v} eV: AB {np.exp(-S_AB):.3e}, BA {np.exp(-S_BA):.3e}")
print(f"Ratio AB/BA from the exponents = {np.exp(-dS):.3f}")
print("Exact transmission ratio AB/BA (emitter kinetic energy 5 eV, mass 1 m_e):")
print(f"  metal collector (5 eV + drop, 1 m_e): flat {np.exp(log_ratio['metal', 0.0]):.4f}, "
      f"biased {np.exp(log_ratio['metal', v]):.3f}")
print(f"  silicon-like collector (0.1 eV + drop, 0.9 m_e): flat "
      f"{np.exp(log_ratio['silicon', 0.0]):.4f}, biased {np.exp(log_ratio['silicon', v]):.3f}")
print(f"Temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Energy-integrated current ratio AB/BA: 0 K {J['AB', 0.0]/J['BA', 0.0]:.3f}, "
      f"300 K {J['AB', kT]/J['BA', kT]:.3f}")
print(f"Current at 300 K / current at 0 K: AB {J['AB', kT]/J['AB', 0.0]:.4f}, "
      f"BA {J['BA', kT]/J['BA', 0.0]:.4f}")
print(f"Image force (uniform optical permittivity {eps_image}): S_AB {image_AB:.3f}, "
      f"S_BA {image_BA:.3f}, difference {image_AB-image_BA:.4f}")
print(f"Two-band dispersion (gaps {A.gap}, {B.gap} eV): S_AB "
      f"{path_exponent(A, B, v, kappa=two_band):.3f}, S_BA "
      f"{path_exponent(B, A, v, kappa=two_band):.3f}, difference {dS_two_band:.4f}")
print(f"Positive junction charge {sheet_cm2:.0e} e/cm2: shift {1000*charge_shift:.2f} meV, "
      f"difference {dS_charge:.4f}")
print("Crossing model: barriers 3.0 and 1.5 eV, masses 0.4 m_e, permittivities 8 and 5, d 1 nm")
print(f"  parabolic WKB exponents of the two orders are equal at drop {crossing:.4f} eV")
print(f"  difference at half that drop {dS_below:.5f}, at 1.4 eV {dS_above:.5f}")
print("PASS")
```

It prints:

```
A: barrier 3.0 eV, mass 0.5 m_e, rel. permittivity 4.0, d 0.8 nm
A: flat-band kappa = 6.2746 1/nm
A: eps*sqrt(mass/phi) = 1.6330 eV^-1/2
B: barrier 1.5 eV, mass 0.2 m_e, rel. permittivity 20.0, d 2.0 nm
B: flat-band kappa = 2.8061 1/nm
B: eps*sqrt(mass/phi) = 7.3030 eV^-1/2
Flat-band parts 2*kappa*d: A 10.0393, B 11.2243
Flat-band exponent: AB 21.2636, BA 21.2636
Total drop = 0.6 eV; in A 0.4000 eV, in B 0.2000 eV
Field in A = 5.000 MV/cm; rough breakdown input 10.0 MV/cm
Field in B = 1.000 MV/cm; rough breakdown input 4.0 MV/cm
Barrier of B at its entrance: AB 1.100 eV, BA 1.500 eV
Barrier of A at its entrance: AB 3.000 eV, BA 2.800 eV
Drop (eV), S_AB, S_BA, difference, small-bias estimate:
  0.1  20.8913  21.0888  -0.1975  -0.1937
  0.3  20.1157  20.7335  -0.6177  -0.5810
  0.6  18.8576  20.1852  -1.3276  -1.1619
exp(-S) at 0.6 eV: AB 6.460e-09, BA 1.713e-09
Ratio AB/BA from the exponents = 3.772
Exact transmission ratio AB/BA (emitter kinetic energy 5 eV, mass 1 m_e):
  metal collector (5 eV + drop, 1 m_e): flat 1.0000, biased 3.829
  silicon-like collector (0.1 eV + drop, 0.9 m_e): flat 0.9124, biased 3.919
Temperature = 300 K, kT = 0.02585 eV
Energy-integrated current ratio AB/BA: 0 K 3.170, 300 K 3.190
Current at 300 K / current at 0 K: AB 1.0385, BA 1.0318
Image force (uniform optical permittivity 3.0): S_AB 15.930, S_BA 17.385, difference -1.4558
Two-band dispersion (gaps 9.0, 6.0 eV): S_AB 16.407, S_BA 17.369, difference -0.9612
Positive junction charge 1e+12 e/cm2: shift 12.06 meV, difference -1.3310
Crossing model: barriers 3.0 and 1.5 eV, masses 0.4 m_e, permittivities 8 and 5, d 1 nm
  parabolic WKB exponents of the two orders are equal at drop 0.9842 eV
  difference at half that drop 0.04253, at 1.4 eV -0.23242
PASS
```
